# Capture-emission maps from stress-recovery data, with a test for false peaks

A map of capture and emission times shows a second peak. Should the degradation model of the transistor receive a second defect population, or is the peak noise? The answer depends on how far the map must dip between two peaks before noise can be ruled out as the cause.

## Four readings and three cells

Let $D_{ij}$ be the magnitude of the threshold-voltage shift after stress time $i$ and recovery time $j$. Take two stress times and two recovery times, each pair separated by $h=0.25$ decade, with invented readings

$$D_{11}=100,\quad D_{12}=90,\quad D_{21}=140,\quad D_{22}=118\ \text{mV}.$$

After the short stress, 10 mV recovers between the two recovery times; after the long stress, 22 mV does. The extra 12 mV belongs, roughly, to charge captured between the two stress times and emitted between the two recovery times. Its density on the logarithmic plane is

$$G=-\frac{D_{22}-D_{21}-D_{12}+D_{11}}{h^2}=\frac{12}{0.0625}=192\ \text{mV/decade}^2 .$$

If each reading has an independent error of standard deviation $\sigma=3$ mV, the sum of four has standard deviation $\sqrt4\,\sigma=6$ mV. The error of $G$ is therefore $2\sigma/h^2=96$ mV/decade², half the result. Halving $h$ would multiply this error by four.

Now take three neighbouring map cells with true values 100, 101, 102 and errors $+20,-20,+20$, all in mV/decade². The observed values are 120, 81, 122. A rising slope has become two peaks. Both are far higher than the largest error, $c=20$, so height alone does not expose the false one. The dip does: the lower peak stands only $120-81=39$ above it, less than $2c=40$. With a flatter slope the dip approaches $2c$, so if the bound $c$ is all that is known about the errors, no smaller threshold is safe. For smooth random noise this worst case is rare, and $2c$ is conservative. The general method needs a less noisy derivative, a value for $c$, and a proof that $2c$ suffices in two dimensions.

## What the derivative measures

Assume independent defects with first-order kinetics. During stress at fixed bias, light and temperature, an initially empty defect has occupancy $f$ obeying $df/dt=(1-f)/\tau_c$, so $f=1-e^{-t_s/\tau_c}$ after stress time $t_s$. Emission during stress is neglected, which requires the emission time under stress bias to be much longer than $\tau_c$; $\tau_e$ below is the emission time under recovery bias. During recovery $df/dt=-f/\tau_e$, which multiplies the occupancy by $e^{-t_r/\tau_e}$.

Write $s=\log_{10}t_s$, $r=\log_{10}t_r$, $x=\log_{10}\tau_c$, $y=\log_{10}\tau_e$, with times in seconds, and let $g(x,y)$ be the shift per decade². Then

$$\Delta V(s,r)=\iint g(x,y)\left[1-e^{-10^{s-x}}\right]e^{-10^{r-y}}\,dx\,dy .$$

Since $d(10^{d})/dd=\ln10\;10^{d}$, the two factors differentiate to

$$\frac{\partial}{\partial s}\left[1-e^{-10^{s-x}}\right]=\kappa(s-x),\qquad \frac{\partial}{\partial r}e^{-10^{r-y}}=-\kappa(r-y),$$

with $\kappa(d)=\ln10\;10^{d}e^{-10^{d}}$. The minus sign of the second factor is removed by defining

$$F(s,r)=-\frac{\partial^2\Delta V}{\partial s\,\partial r}=\iint g(x,y)\,\kappa(s-x)\,\kappa(r-y)\,dx\,dy .$$

The derivative thus gives a blurred map $F$, not $g$ itself. To characterize the blur, put $w=10^{d}$ and $u=\ln w=d\ln10$. Then $\kappa\,dd=e^{-w}dw$, whose integral over $0<w<\infty$ is 1, so the total shift is preserved. The moments of $u$ follow from

$$\int_0^\infty e^{zu}e^{-w}dw=\int_0^\infty w^{z}e^{-w}dw=\Gamma(1+z).$$

The product formula for the gamma function gives

$$\ln\Gamma(1+z)=-\gamma z+\sum_{n\ge1}\left[\frac zn-\ln\left(1+\frac zn\right)\right]=-\gamma z+\frac{z^2}{2}\sum_{n\ge1}\frac1{n^2}+\dots,$$

where $\gamma$ is Euler's constant. The coefficient of $z$ is the mean and that of $z^2/2$ is the variance. Hence $u$ has mean $-\gamma$ and variance $\pi^2/6$. Dividing by $\ln10$ gives a mean of $-0.251$ decade and a standard deviation of 0.557 decade.

A single defect still peaks at its own time constants: $\ln\kappa=\text{const}+u-e^u$ has zero slope at $u=0$. The centroid of any cluster, however, moves 0.251 decade towards shorter times on each axis. The kernel's full width at half height is 1.06 decades, so populations much closer than this cannot be expected to appear as separate peaks of $F$.

## The regularized derivative

Both axes here have the same number of points and the same step $h$. Let $\Delta$ be the matrix of first differences and $P$ that of third differences, with rows $(-1,3,-3,1)$. Replace the data $D$ by the smooth array $Z$ that minimizes

$$\|Z-D\|^2+\lambda\|PZ\|^2+\lambda\|ZP^T\|^2+\lambda^2\|PZP^T\|^2 .$$

With $A=P^TP$, setting half the gradient to zero gives

$$Z-D+\lambda AZ+\lambda ZA+\lambda^2AZA=0
\;\Longrightarrow\;(1+\lambda A)\,Z\,(1+\lambda A)=D .$$

The last penalty term is what makes the left side factorize. With $S=(1+\lambda A)^{-1}$, which is symmetric, $Z=SDS$. Differencing both axes gives

$$G=-\frac{\Delta Z\Delta^T}{h^2}=-BDB^T,\qquad B=\frac{\Delta S}{h}.$$

Three rows of $B$ are dropped at each end, where smoothing has few data on one side.

Constant offsets do no harm. For the vector $\mathbf 1$ of ones, $P\mathbf 1=0$, hence $S\mathbf 1=\mathbf 1$ and $B\mathbf 1=\Delta\mathbf 1/h=0$. An offset $a_i$ shared by one recovery trace adds $a\mathbf 1^T$ to $D$ and $-Ba(B\mathbf 1)^T=0$ to the map. An offset depending on recovery time alone cancels in the same way.

Two limits show what $\lambda$ does. For $\lambda\to0$, $S\to1$ and the plain differences return. For $\lambda\to\infty$, $Z$ becomes quadratic along each axis, so $G$ is linear along every row and column and cannot have an interior peak: real peaks are lost as well.

I fix $\lambda$ before looking at the data, because the noise calibration below assumes a filter that does not depend on them. In this model a noise-free map is a sum of single-defect kernels, so the kernel is the sharpest peak to preserve. The rule is that a single defect centred on a map cell next to the middle of the grid loses 10% of its height per axis, relative to $\kappa(0)$. It then keeps $0.9^2=0.81$ of its height in two dimensions; broader clusters lose less. The dip between two close peaks can lose a much larger share, so close populations may be missed. For the grid used below this gives $\lambda=0.723$.

## A noise bound for the whole map

Write the data as a noise-free part plus errors $E_{ij}$, assumed independent and Gaussian with standard deviation $\sigma$. The map becomes $G=G_0+N$, where $G_0$ is the regularized map of noise-free data and $N=-BEB^T$. Because the errors are independent, their variances add:

$$\operatorname{var}N_{kl}=\sigma^2\sum_iB_{ki}^2\sum_jB_{lj}^2 .$$

For plain differences each sum is $2/h^2$, which reproduces the hand result $2\sigma/h^2$.

The noise level can be estimated from the data. Fourth differences have coefficients $(1,-4,6,-4,1)$, whose squares sum to 70. Taken along both axes they turn white noise into numbers of variance $70^2\sigma^2$ and nearly remove a smooth signal. Thus $\hat\sigma$ is their root mean square divided by 70.

A peak may arise in any cell, so the relevant quantity is the largest $|N|$ on the map. For pure noise both $\max|N|$ and $\hat\sigma$ are proportional to $\sigma$, so the distribution of their ratio does not depend on it. Let $q$ be the 95% quantile of this ratio, found from simulated noise, and set $c=q\hat\sigma$. Then $|N|<c$ holds everywhere with probability 95%, up to simulation error and the small leakage of signal into $\hat\sigma$.

## Why a prominence of $2c$ suffices

Cells touching by a side or corner are neighbours. The prominence of a peak is the smallest descent needed on a path from it to a higher cell. For the highest peak, use the maximum minus the minimum of the map. Ties in noisy data have zero probability, and a plateau of $G_0$ counts as one maximum.

**Statement.** If $|N|<c$ on the whole grid, the peaks of $G$ with prominence above $2c$ are no more numerous than the local maxima of $G_0$.

Let $p$ be such a peak, and let $C_p$ be the connected set of cells containing $p$ in which $G>G(p)-2c$.

1. No cell in $C_p$ is higher than $p$. Otherwise a path inside $C_p$ would reach it with a descent below $2c$.
2. $C_p$ is not the whole grid. If $p$ is the highest peak, the minimum of $G$ lies outside; if not, a higher cell does. So $C_p$ has outer neighbours, all with $G\le G(p)-2c$.
3. At an outer neighbour $n$,
$$G_0(n)=G(n)-N(n)<G(p)-2c+c=G(p)-c<G(p)-N(p)=G_0(p).$$
The highest value of $G_0$ inside $C_p$ therefore exceeds $G_0$ at every outer neighbour, and is a local maximum of $G_0$.
4. Sets of different accepted peaks are disjoint. Suppose $G(p)>G(p')$ and the sets share a cell. All of $C_p$ lies above $G(p)-2c>G(p')-2c$, so $C_p$ is part of $C_{p'}$. Then $C_{p'}$ contains $p$, which is higher than $p'$, contradicting point 1.

Each accepted peak thus has its own maximum of $G_0$. If there is no recoverable charge, $G_0=0$; the strict inequality in point 3 is then impossible, so nothing is accepted while $|N|<c$.

The statement concerns $G_0$, which still contains smoothing bias. The smoother also rings: beside a tall, narrow peak $G_0$ can dip below zero and have small side maxima that $F$ lacks, and when the noise is low enough these pass the threshold $2c$. If $|G_0-F|\le b$, then $|G-F|<c+b$, and the same proof with threshold $2(c+b)$ certifies peaks of $F$ as sampled on the grid. For measured data $b$ is not known and must be estimated from plausible maps. Going from peaks of $F$ to populations in $g$ is a further inference that this proof does not cover.

## The procedure

1. Measure $D$ on logarithmic grids, each trace starting from a reset device.
2. Fix $\lambda$ by the single-defect rule and form $G=-BDB^T$.
3. Compute $\hat\sigma$ and $c=q\hat\sigma$.
4. Visit the cells from highest to lowest. A cell with no visited neighbour starts a group and is a peak; any other cell joins the neighbouring group or groups. When groups meet, compare the highest peak of each group: all but the highest of these get their final prominence, equal to their height minus the current cell's value. The highest peak of the whole map gets the maximum minus the minimum.
5. Accept peaks with prominence above $2c$ as maxima of $G_0$. To exclude side maxima made by the smoother, use $2(c+b)$ with an estimated $b$.

## Two clusters in noisy data

The synthetic truth has a 0.8 V cluster centred at $(x,y)=(0,0)$ and a 0.6 V cluster at $(2.2,2.0)$, each Gaussian with standard deviation 0.5 decade on both axes. There are 25 stress and 25 recovery times from 0.01 s to $10^4$ s, and $\sigma=3$ mV.

Regularization lowers the map noise from 96 to 5.3 mV/decade² at the centre, a factor of 18. The simulated quantile is $q=7.03$ per decade². One noisy data set gives $\hat\sigma=3.07$ mV, so

$$c=7.03\times3.07=21.6,\qquad 2c\approx43\ \text{mV/decade}^2 .$$

Plain differences show 37 local maxima and the regularized map 6. Two are accepted, with prominences 263 and 128 mV/decade²; the largest rejected prominence is 12. The first prominence exceeds that peak's height of 245 because the map minimum is negative: $F$ cannot be, but noise can push $G$ below zero.

The accepted peaks lie at $(-0.125,-0.125)$ and $(2.125,1.875)$, in the cells nearest to the peaks of $F$ at $(-0.12,-0.12)$ and $(2.08,1.88)$. These are earlier than the true centres by 0.12 decade, between the zero shift of a single defect's peak and the 0.251 decade shift of a centroid. Here the truth is known and $b=10.5$ mV/decade², so the stricter threshold is $2(21.6+10.5)\approx64$ mV/decade². Both peaks pass it.

## Does noise create false peaks?

It does. A second truth is one broad cluster of 1.4 V with standard deviation 1.5 decades, whose noise-free regularized map has one maximum. In 300 repetitions with 3 mV noise and the same $\lambda$, plain differences show 39.6 maxima on average and the regularized map 5.5. Accepting every peak higher than $c$ leaves 5.3, with at least one false peak in every run. While $|N|<c$, a height above $c$ shows that recoverable charge is present, not that there is a separate peak. The prominence rule accepts one peak on average, with no false one in any run.

On an empty map, regularized noise has 19.7 maxima on average, and the prominence rule accepts something in 2.7% of runs. This is consistent with the 5% limit, which is an upper bound rather than a prediction.

A rejected peak is not shown to be absent. With two clusters, both are accepted in all 300 runs at 3 mV but in only 36% at 10 mV. At 10 mV, $2c\approx2\times7.03\times10=141$ mV/decade², above the 128 found for the weaker peak in the example.

The calibration also depends on white noise. Suppose trace $i$ has a relative gain error $\epsilon_i$, as when each stress time uses a different device. The map error is then $-\sum_iB_{ki}\epsilon_i(DB^T)_{il}$, which is correlated along the recovery axis. For the broad cluster, 1% gain error adds at most 4.6 mV/decade² rms, comparable to the reading noise, and no false peak was accepted in 300 runs. At 5%, false peaks were accepted in 15% of runs. A likely reason, not tested separately, is that fourth differences along a smooth trace hardly register its gain, so $\hat\sigma$ stays too small. With such errors, $c$ should be simulated with them included.

## Beside a real transistor

The example is set in the regime of an amorphous In-Ga-Zn-O transistor under negative bias and illumination, where the shift is negative and $\Delta V$ is its magnitude. Its values are round and rough: 100 nm of SiO₂, 20 V stress and 333 K. The oxide field is at most about 2 MV/cm, reached if the whole voltage drops across the oxide, and is well below the roughly 10 MV/cm breakdown field of good SiO₂. Real devices break the assumption that the reading contains trapped charge alone. Photocarriers that outlast the light also shift the threshold: $10^{16}$ cm⁻³ in a 30 nm film gives 0.14 V, 10% of the largest shift here. If their number still grows within the range of stress times, their decay could form a peak that the prominence rule would rightly accept as a peak, though not as a trap. If it has already saturated at the shortest stress time, their contribution cancels from the map. Independence fails too: if the field that drives capture scales with the stress voltage less the threshold shift, trapped charge weakens it by up to 7%. If $\tau_c$ varied as the inverse cube of the field, an assumed law, it would move by 0.09 decade, less than one cell. Temperature drift moves time constants by 0.036 decade per kelvin for an assumed activation energy of 0.8 eV. Using one device for all traces, in order of increasing stress time, takes 3.2 days; for the broad cluster, the incomplete reset between traces changes the map by at most 0.11 mV/decade², far below $c$. That cluster has few slow emitters; a large population with $\tau_e$ near the longest recovery time, plausible after illuminated stress, is not reset, and its error must be estimated separately. A strictly permanent shift depends on stress time alone and cancels from the map. Charge that recovers only slightly does not cancel: a defect with $\tau_e=10^5$ s contributes $\kappa(0)\,\kappa(3.125-5)\approx26$ mV/decade² per volt at the edge of the map. Such a tail can be accepted as a peak at the edge, whose position is then not a time constant. The numerical output lists the remaining estimates.

## Values computed for the example and the checks

```
kernel: mean -0.2507, std 0.5570, FWHM 1.062 decades
kernel height at zero: 0.8471 per decade
grid: 25 x 25 times, 0.01 to 10000 s, step 0.25 decade
map cells kept: 18 x 18, log10(t/s) -1.125 to 3.125
two-cluster truth: 0.8 V, log10 tau_c 0.0, log10 tau_e 0.0, std 0.5 decade
two-cluster truth: 0.6 V, log10 tau_c 2.2, log10 tau_e 2.0, std 0.5 decade
broad truth: 1.4 V, log10 tau_c 1.1, log10 tau_e 1.0, std 1.5 decade
largest shift in two-cluster data: 1.384 V
smoothing strength lam: 0.723 (allowed height loss 0.10 per axis)
reading noise: 3.0 mV
map noise, plain differences: 96.0 mV/decade^2
map noise, regularized: centre 5.28, largest 6.17 mV/decade^2
95% bound/sigma: known sigma 6.78, estimated sigma 7.03, Bonferroni 7.78 per decade^2
relative scatter of the sigma estimate: 8.5 %
signal leaking into the sigma estimate: 0.0003 mV
noise-free blurred peak: log10 ts -0.12, log10 tr -0.12, height 254.2 mV/decade^2
noise-free blurred peak: log10 ts 2.08, log10 tr 1.88, height 190.4 mV/decade^2
largest regularization bias, two clusters: 10.5 mV/decade^2
local maxima of noise-free regularized map: two-cluster 2, broad 1
example: estimated sigma 3.07 mV, c 21.6, 2c 43.1 mV/decade^2
example maxima: plain 37, regularized 6, accepted 2
accepted: log10 ts -0.125, log10 tr -0.125, height 245.3, prominence 263.2 mV/decade^2
accepted: log10 ts 2.125, log10 tr 1.875, height 176.1, prominence 128.1 mV/decade^2
largest rejected prominence: 12.1 mV/decade^2
example peaks above 2(c+bias): 2
noise repetitions per case: 300
broad, mean peaks: plain 39.6, regularized 5.47, height test 5.26, prominence test 1.000
empty, mean peaks: plain 39.8, regularized 19.68, height test 0.03, prominence test 0.027
two-cluster, mean peaks: plain 35.9, regularized 5.32, height test 2.07, prominence test 2.000
broad: runs with a false peak: regularized 1.000, height test 1.000
runs with a false accepted peak: broad 0.000, empty 0.027, two-cluster 0.000
runs with exactly two accepted: 3 mV noise 1.000, 10 mV noise 0.360
broad, false accepted with trace gain error: 1% 0.000, 5% 0.150
map error from 1% gain error, largest rms: 4.62 mV/decade^2
map error from incomplete reset, broad case: 0.11 mV/decade^2
total time on one device: 3.16 days
emission at 10% of capture rate in stress: amplitude x 0.909, time shift -0.041 decade
insulator: 100 nm, 20 V, field 2.0 MV/cm, capacitance 34.5 nF/cm^2
trapped charges per volt of shift: 2.16e+11 per cm^2
field loss by trapped charge: 6.9 %; tau_c shift for tau_c ~ field^-3: 0.093 decade
time-constant drift at 333 K, 0.8 eV: 0.036 decade per K
shift from 1e16 cm^-3 photocarriers in 30 nm film: 0.139 V
tunnelling exponent, 3 eV barrier, mass 0.4: 112
```
